Composition nonuniformity during germanium condensation: limits and scaling

Problem. A SiGe film of initial thickness h₀ and uniform Ge fraction x₀ lies on a buried oxide and is oxidised from above. Find the top-to-bottom composition difference, its limiting forms and their crossovers. Evaluate them for h₀ = 100 nm and x₀ = 0.1 in dry oxygen at 1100 °C.

1. Premises and dimensional analysis

The buried oxide is at z = 0 and a planar front is at z = h = h₀ − vt, with v constant. The film is solid, and its atomic density and interdiffusion coefficient D are independent of composition and strain. Neither oxide takes up Ge. These premises are taken to hold until the surface fraction reaches a ceiling xₘ, with x₀ < xₘ ≤ 1. The Ge fraction x(z, t) obeys

∂x/∂t = D ∂²x/∂z²,  ∂x/∂z = 0 at z = 0,  D ∂x/∂z = vx at z = h.  (1)

The Ge content ∫x dz changes at the rate D ∂x/∂z − vx, evaluated at the front, so the last condition expresses complete rejection. The mean fraction is therefore x̄ = x₀h₀/h. Define Δx = x(h) − x(0) and δ = Δx/x̄.

The quantities h₀, v, D and t contain two dimensions and form two groups,

P₀ = vh₀/D,  θ = v²t/D.

Since (1) is linear, δ depends on these two, and x₀/xₘ fixes the end of the run. The current Péclet number P = vh/D = P₀ − θ is the ratio of the diffusion time h²/D to the consumption time h/v. The product x̄P = x₀P₀ is constant.

2. Complete solution

Let ξ = z/h, and let μ(ξ, P) be the fraction of all the Ge that lies below z. With primes for ∂/∂ξ, x/x̄ = μ′. Integrating (1) over z and changing variables gives

μ″ = P(ξμ′ − P ∂μ/∂P),  μ = 0 at ξ = 0,  μ = 1 at ξ = 1.  (2)

Each product sinh(jPξ) exp(−j²P) solves the differential equation. The sum over j = 1, 2, …

μₛ = 2 Σ sinh(jPξ) exp(−j²P)  (3)

also meets both boundary conditions, because at ξ = 1 its terms exp[−j(j − 1)P] − exp[−j(j + 1)P] telescope to 1. Call μₛ the settled solution. Its value of δ is

F(P) = 2P Σ j [cosh(jP) − 1] exp(−j²P).  (4)

The functions P^(−1/2) exp(Pξ²/4 − n²π²/P) sin(nπξ), with n = 1, 2, …, solve the same equation and vanish at both ends. Adding them so that μ = ξ at P = P₀ gives

μ = μₛ + √(P₀/P) exp(Pξ²/4) Σ aₙ sin(nπξ) exp(−n²π²τ),

aₙ = 2 ∫₀¹ exp(−P₀ξ²/4) [ξ − μₛ(ξ, P₀)] sin(nπξ) dξ,

where τ = 1/P − 1/P₀ = Dt/(h₀h). Hence

δ = F(P) + √(P₀/P) Σ nπaₙ [(−1)ⁿ exp(P/4) − 1] exp(−n²π²τ).  (5)

The film is called settled when the second term is small against F.

3. Settled film, small P

Insert μₛ = ξ + Pμ₁ + P²μ₂ + … into (2), with μ₁ and μ₂ zero at both ends. The first two orders give

μ₁″ = ξ, so μ₁ = (ξ³ − ξ)/6,

μ₂″ = ξμ₁′ − μ₁ = ξ³/3, so μ₂ = (ξ⁵ − ξ)/60.

The profile is x/x̄ = 1 + P(ξ²/2 − 1/6) + P²(ξ⁴/12 − 1/60) + …, and

δ = (P/2)[1 + P/6 + O(P²)].  (6)

To leading order,

Δx = x̄vh/(2D) = x₀P₀/2.  (7)

At this order Δx stays on a plateau as the film thins, while δ falls in proportion to h because x̄ rises.

4. Settled film, large P

The j = 1 term of (4) equals P[1 − exp(−P)]², and the remaining terms are of order P exp(−2P). Thus

δ = P[1 − 2 exp(−P) + O(exp(−2P))].

By (3), the Ge is concentrated in a layer of width D/v at the front. The difference Δx tends to x₀P₀, twice the value (7).

The function F is positive, continuous and unbounded at large P, so a small F requires a small P. Uniformity of a settled film therefore requires vh ≪ D. Defining the crossover by F = 1 places it at P = 1.46.

5. Short and long times

For P₀ ≪ 1 at fixed τ, set P = P₀ to first order. Then ξ − μₛ = P₀(ξ − ξ³)/6 and aₙ = 2P₀(−1)ⁿ⁺¹/(nπ)³, so (5) becomes

δ = (P₀/2)[1 − (8/π²) Σ exp(−n²π²τ)/n²],  n odd.  (8)

The plateau is approached with the time constant h₀²/(π²D). Result (7) thus needs both P ≪ 1 and a decayed transient, π²τ ≫ 1.

For any P₀, the film acts as a half-space while the enriched layer is thin against h. With Y = v(h − z)/D and c = x/x₀ − 1, equation (1) becomes

∂c/∂θ = ∂²c/∂Y² + ∂c/∂Y,  −∂c/∂Y = 1 + c at Y = 0.

Take the Laplace transform in θ, with variable p. The decaying solution is A exp(−λY), where λ = 1/2 + √(p + 1/4). The boundary condition gives A = 1/[p(λ − 1)] = λ/p², whose inverse is

Δx/x₀ = θ/2 + (1 + θ/2) erf(½√θ) + √(θ/π) exp(−θ/4).  (9)

At large p, A = p^(−3/2) + 1/(2p²) + …, and at small p, A = 1/p² + 1/p + …. The two regimes are

Δx/x₀ ≈ 2√(θ/π) + θ/2 for θ ≪ 1,

Δx/x₀ ≈ θ + 1 for θ ≫ 1.  (10)

The layer width is of order √(Dt) in the first and D/v in the second. For θ ≪ 1 the film is still nearly uniform, even at large P₀.

The leading terms of the two regimes cross at θ = 4/π. The square-root law meets the plateau (7) at θ = πP₀²/16, that is, at t = πh₀²/(16D). These two crossovers coincide at P₀ = 8/π. Well below this value, square-root growth passes directly into the plateau. Well above it, a stage of linear growth intervenes.

In the linear stage, with P ≫ 1, (10) gives Δx = x₀(1 + P₀ − P). This approaches the settled value x₀P₀ of part 4 when P₀ ≫ P. The relative difference δ = (P/P₀)(1 + P₀ − P) peaks at P = (P₀ + 1)/2, where

δ = (P₀ + 1)²/(4P₀) ≈ P₀/4 + 1/2,

provided that the ceiling has not been reached earlier.

6. Initial composition and the end of the run

Define G = x₀P₀/xₘ, and let hₑ be the thickness at which the surface reaches xₘ.

For G ≪ 1 and a settled film, part 3 gives the surface fraction (x₀P₀/P)(1 + P/3 + …). Equating it to xₘ gives P ≈ G(1 + G/3), so

hₑ ≈ (x₀h₀/xₘ)(1 + G/3).  (11)

The mean fraction is then xₘ(1 − G/3) to first order, and the whole film is close to the ceiling.

For G ≫ 1 and x₀ ≪ xₘ, (10) gives the surface fraction x₀(2 + θ). The run ends at θ ≈ xₘ/x₀ − 2, when the consumed fraction is

1 − hₑ/h₀ ≈ (1 − 2x₀/xₘ)/G.

The mean is then still close to x₀. The crossover between the two endings lies at G of order 1, where the small terms G/3 and 1/G become of order 1.

7. Numbers

For dry oxygen at 1100 °C, take the assumed values D = 10⁻¹⁴ cm²/s, v = 0.015 nm/s and xₘ = 0.5. Temperature and ambient enter through these parameters, so the results are those of the model film.

They give D/v = 66.7 nm, P₀ = 1.50 and G = 0.300. The film starts close to the crossover F = 1. The square-root law meets the plateau at 1960 s, before its crossover to linear growth at 5660 s.

The table uses five modes in (5) and 40 terms in the sums over j.

h (nm) | t (s) | P | x̄ | Δx, complete (5) | Δx, settled (4) | Δx, two terms (6)
90 | 667 | 1.35 | 0.111 | 0.0515 | 0.100 | 0.0919
70 | 2000 | 1.05 | 0.143 | 0.0841 | 0.0924 | 0.0881
50 | 3330 | 0.750 | 0.200 | 0.0859 | 0.0862 | 0.0844
30 | 4670 | 0.450 | 0.333 | 0.0812 | 0.0812 | 0.0806

Equation (7) gives Δx = 0.0750 for every row. This is too large in the first row, where the film has not settled, and too small in the other three. In the first row the surface fraction is 0.1517 from the complete solution and 0.1517 from the half-space result (9).

The relative difference peaks at δ = 0.600 when h = 75 nm. The surface reaches the ceiling at hₑ = 22.4 nm, against 22 nm from (11). At that point δ is still 0.178, above a tolerance ε = 0.1.

To first order in P₀, (6) and (8) bound δ by P₀/2. The tolerance is therefore met throughout the run if v ≤ 2εD/h₀ = 0.0020 nm/s, which requires lowering v/D by a factor of 7.5.